# Why a direct-gap monolayer can have a dark lowest exciton: a program that tests the result

```python
"""
Result under test: in a direct-gap monolayer the zero-momentum exciton splitting is
    E_bright - E_dark = delta_c + (B_dark - B_bright) + X,
so a spin-forbidden exciton can lie below the bright one.
delta_c : like-spin minus opposite-spin conduction-band energy (hole spin fixed)
B       : binding energy without exchange, in the Rytova-Keldysh potential
X       : electron-hole exchange, W*|phi(0)|^2 to first order in a contact kernel W
Dark means no in-plane electric dipole. Units: eV, nm, K, T; masses in m_e.
Material parameters are rough, rounded values for WSe2 in hexagonal boron nitride.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.special import struve, y0, j0, j1, jn_zeros
from sympy.physics.wigner import gaunt

rng = np.random.default_rng(4)
HB2 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18       # hbar^2/(2 m_e), eV nm^2
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # e^2/(4 pi eps0), eV nm
KB = sc.k / sc.e
MUB = sc.physical_constants["Bohr magneton in eV/T"][0]

# ---------- selection rules from orbital integrals and d-shell spin-orbit coupling
orbs = [(l, m) for l in range(3) for m in range(-l, l + 1)]
pos = {o: i for i, o in enumerate(orbs)}
n_orb = len(orbs)
dip = {}
for q in (-1, 0, 1):
    a = np.zeros((n_orb, n_orb))
    for i, (l, m) in enumerate(orbs):
        for j, (lp, mp_) in enumerate(orbs):
            a[i, j] = (-1)**m * np.sqrt(4 * np.pi / 3) * float(
                gaunt(l, 1, lp, -m, q, mp_))
    dip[q] = np.kron(a, np.eye(2))
lz = np.diag([m if l == 2 else 0 for l, m in orbs]).astype(float)
lplus = np.zeros((n_orb, n_orb))
for m in range(-2, 2):
    lplus[pos[2, m + 1], pos[2, m]] = np.sqrt(6 - m * (m + 1))
splus = np.array([[0., 1.], [0., 0.]])
LS = (np.kron(lz, np.diag([.5, -.5]))
      + .5 * (np.kron(lplus, splus.T) + np.kron(lplus.T, splus)))


def valley(tau, xi, e_minus, e_plus, extra=None):
    """Site model at K (tau=1) or K' (tau=-1): conduction spin splitting and dipoles."""
    level = {(2, 2): 0., (2, 0): 1.9, (2, -2): 5., (2, -1): e_minus,
             (2, 1): e_plus, (1, -1): 6., (1, 1): 7., (1, 0): 8., (0, 0): 9.}
    h = np.diag([level[l, tau * m] for l, m in orbs])
    i, j = pos[2, 2 * tau], pos[1, -tau]
    h[i, j] = h[j, i] = tau * 1.0
    h = np.kron(h, np.eye(2)) + xi * LS
    if extra is not None:
        h = h + extra
    e, c = np.linalg.eigh(h)
    like, opposite = (0, 1) if tau == 1 else (1, 0)

    def pick(orb, spin):
        return int(np.argmax(abs(c[2 * pos[orb] + spin])**2))
    v = pick((2, 2 * tau), like)
    cl, co = pick((2, 0), like), pick((2, 0), opposite)

    def strength(f):
        d = {q: abs(c[:, f] @ dip[q] @ c[:, v]) for q in dip}
        return np.hypot(d[1], d[-1]), d[0]
    return e[cl] - e[co], strength(cl), strength(co)


xi_w, odd_low, odd_high = 0.23, 3.4, 5.0
order_a, bright_dip, dark_dip = valley(1, xi_w, odd_low, odd_high)
order_b = valley(1, xi_w, odd_high, odd_low)[0]
assert order_a > 0 > order_b
xi_small = 0.05
second_order = 1.5 * xi_small**2 * (1 / (1.9 - odd_high + xi_small / 2)
                                    - 1 / (1.9 - odd_low + xi_small / 2))
small_exact = valley(1, xi_small, odd_low, odd_high)[0]
assert abs(small_exact / second_order - 1) < 0.01   # fourth order remains
assert bright_dip[0] > 1e-3 and dark_dip[0] < 1e-10 and dark_dip[1] > 1e-4
dark_kprime = valley(-1, xi_w, odd_low, odd_high)[2]
assert abs(dark_kprime[1] - dark_dip[1]) < 1e-10 and dark_kprime[0] < 1e-10
vertical = valley(1, xi_w, odd_low, odd_high, 0.05 * dip[0])[2]
magnetic = valley(1, xi_w, odd_low, odd_high,
                  0.002 * np.kron(np.eye(n_orb), splus + splus.T))[2]
assert vertical[0] < 1e-10 and magnetic[0] > 1e-4

# Arbitrary mirror-symmetric orbital Hamiltonian: no threefold axis assumed
parity = np.array([(-1)**(l + m) for l, m in orbs])
g = rng.normal(size=(n_orb, n_orb)) + 1j * rng.normal(size=(n_orb, n_orb))
g = (g + g.conj().T) * (parity[:, None] == parity[None, :])
_, vec = np.linalg.eigh(np.kron(g, np.eye(2)) + 0.7 * LS)
mirror = np.kron(parity, [1, -1])
label = np.real(np.sum(abs(vec)**2 * mirror[:, None], axis=0))
assert np.allclose(abs(label), 1, atol=1e-9)
unlike = label[:, None] * label[None, :] < 0
in_plane = max(np.max(abs(vec.conj().T @ dip[q] @ vec)[unlike]) for q in (-1, 1))
out_plane = np.max(abs(vec.conj().T @ dip[0] @ vec)[unlike])
assert in_plane < 1e-10 and out_plane > 0.01

# ---------- exchange from explicit antisymmetric two-electron wavefunctions
n_ring = 40
pts = np.arange(n_ring)
dist = np.minimum(pts, n_ring - pts)
v_row = np.exp(-dist / 3.)
v_pair = v_row[(pts[:, None] - pts[None, :]) % n_ring]
orb2, _ = np.linalg.qr(rng.normal(size=(n_ring, 2)) + 1j * rng.normal(size=(n_ring, 2)))
val, con = orb2.T


def determinant_energy(spin_v, spin_c):
    a, b = np.kron(val, spin_v), np.kron(con, spin_c)
    psi = (np.outer(a, b) - np.outer(b, a)) / np.sqrt(2)
    return np.sum(abs(psi)**2 * np.kron(v_pair, np.ones((2, 2))))


up, down = np.array([1., 0.]), np.array([0., 1.])
exchange_direct = determinant_energy(down, up) - determinant_energy(down, down)
rho_q = np.fft.fft(val.conj() * con)
v_q = np.fft.fft(v_row).real
exchange_fourier = np.sum(v_q * abs(rho_q)**2) / n_ring
assert v_q.min() > 0 and exchange_direct > 0
assert abs(exchange_direct - exchange_fourier) < 1e-10

# ---------- example parameters
m_hole, m_like, m_opp = 0.36, 0.29, 0.40
r0, kappa, delta_c, delta_v = 4.5, 4.5, 0.015, 0.45
w_contact, gap, a_lat = 0.030, 1.9, 0.33
mu_b = m_hole * m_like / (m_hole + m_like)
mu_d = m_hole * m_opp / (m_hole + m_opp)


def potential(r, kap):
    x = kap * r / r0
    return -COUL * np.pi / (2 * r0) * (struve(0, x) - y0(x))


# Sheet response by finite differences across the layer
q_test, nz, hz = 1.5, 4001, 0.005
band = np.zeros((3, nz))
band[0, 1:] = band[2, :-1] = -kappa / hz**2
band[1] = kappa * (2 / hz**2 + q_test**2)
band[1, nz // 2] += 2 * r0 * q_test**2 / hz
source = np.zeros(nz)
source[nz // 2] = 4 * np.pi / hz
phi_sheet = solve_banded((1, 1), band, source)[nz // 2]
assert abs(phi_sheet * q_test * (kappa + r0 * q_test) / (2 * np.pi) - 1) < 1e-4
r_test = 1.3
inverse = mp.quadosc(lambda q: mp.besselj(0, q * r_test) / (kappa + r0 * q),
                     [0, mp.inf], omega=r_test)
assert abs(-COUL * float(inverse) / potential(r_test, kappa) - 1) < 1e-5

# ---------- s-wave excitons in a Bessel basis on a disk
R_BOX, NB = 15.0, 100
zeros = jn_zeros(0, NB)
k_n = zeros / R_BOX
norm = 1 / (np.sqrt(np.pi) * R_BOX * abs(j1(zeros)))
u, wu = np.polynomial.legendre.leggauss(1200)
u, wu = (u + 1) / 2, wu / 2
r_q = R_BOX * u**2
weight = wu * 2 * R_BOX * u * 2 * np.pi * r_q
basis = norm[:, None] * j0(k_n[:, None] * r_q)


def v_matrix(kap):
    return (basis * (weight * potential(r_q, kap))) @ basis.T


def exciton(mu, vmat, nonparabolic=False):
    """Binding energy, contact density, kinetic energy and rms radius of 1s."""
    t = HB2 * k_n**2 / mu
    if nonparabolic:
        t = np.sqrt(gap**2 + 2 * gap * t) - gap
    e, c = np.linalg.eigh(np.diag(t) + vmat)
    c0 = c[:, 0]
    rms = np.sqrt(np.sum(weight * r_q**2 * (c0 @ basis)**2))
    return -e[0], (c0 @ norm)**2, np.sum(t * c0**2), rms


VM = v_matrix(kappa)
B_b, dens_b, kin_b, rms_b = exciton(mu_b, VM)
B_d, dens_d, kin_d, rms_d = exciton(mu_d, VM)
X = w_contact * dens_b
split_sum = delta_c + B_d - B_b + X

n_grid = 3000
h_r = R_BOX / n_grid
r_g = (np.arange(n_grid) + .5) * h_r
for mu, b_ref, dens_ref in ((mu_b, B_b, dens_b), (mu_d, B_d, dens_d)):
    t0 = HB2 / mu / h_r**2
    off = -t0 * np.arange(1, n_grid) * h_r / np.sqrt(r_g[:-1] * r_g[1:])
    e_fd, c_fd = eigh_tridiagonal(2 * t0 + potential(r_g, kappa), off,
                                  select='i', select_range=(0, 0))
    assert abs(-e_fd[0] - b_ref) < 5e-5
    assert abs(c_fd[0, 0]**2 / (2 * np.pi * r_g[0] * h_r) / dens_ref - 1) < 0.01

# Mass dependence: integrate the kinetic energy over the logarithm of the mass
xg, wg = np.polynomial.legendre.leggauss(5)
log_ratio = np.log(mu_d / mu_b)
integral = sum(w * exciton(mu_b * np.exp(log_ratio * (x + 1) / 2), VM)[2]
               for x, w in zip(xg, wg)) * log_ratio / 2
assert B_d > B_b and abs(integral - (B_d - B_b)) < 1e-7

# ---------- one Hamiltonian: A bright, spin-forbidden, B bright
cell = np.sqrt(3) / 2 * a_lat**2
contact = norm * (k_n < np.sqrt(4 * np.pi / cell))


def coupled(dc, w, flip=0.0):
    """Bright-dark splitting and bright weight in the dark 1s state.
    The B hole is given the A-hole mass; contact is cut at the zone radius."""
    h = np.zeros((3 * NB, 3 * NB))
    s = [slice(i * NB, (i + 1) * NB) for i in range(3)]
    for sl, mu, shift in zip(s, (mu_b, mu_d, mu_d), (dc, 0., delta_v)):
        h[sl, sl] = np.diag(HB2 * k_n**2 / mu + shift) + VM
    for i in (0, 2):
        for j in (0, 2):
            h[s[i], s[j]] += w * np.outer(contact, contact)
    h[s[0], s[1]] += flip * np.eye(NB)
    h[s[1], s[0]] += flip * np.eye(NB)
    e, c = np.linalg.eigh(h)
    bright_w = np.sum(c[s[0]]**2, axis=0)
    dark_w = np.sum(c[s[1]]**2, axis=0)
    ib, idk = np.argmax(bright_w > .5), np.argmax(dark_w > .5)
    return e[ib] - e[idk], bright_w[idk]


split_full, _ = coupled(delta_c, w_contact)
assert split_full > 0
assert abs(split_full - split_sum) < 0.0015         # higher-order exchange
weak = coupled(delta_c, w_contact / 10)[0]
assert abs(weak - (delta_c + B_d - B_b + X / 10)) < 3e-5
threshold = -(B_d - B_b + X)
assert coupled(threshold - .003, w_contact)[0] < 0 < coupled(threshold + .003, w_contact)[0]
reversed_dc = -0.040
split_reversed = coupled(reversed_dc, w_contact)[0]
assert split_reversed < 0

field = 10.0
admix_full = coupled(delta_c, w_contact, MUB * field)[1]
admix_formula = (MUB * field / split_full)**2
assert abs(admix_full / admix_formula - 1) < 0.05   # envelopes differ slightly

# ---------- thermal populations and neglected effects
# Populations count only the 1s exciton of each kind, with parabolic motion.
# Long-range exchange, left out here, would lower the bright fractions.
M_b, M_d = m_hole + m_like, m_hole + m_opp


def bright_fraction(temp, indirect=False):
    nb = M_b * np.exp(-split_full / (KB * temp))
    return nb / ((2 if indirect else 1) * (nb + M_d))


q1 = 2 * np.pi / 200 * np.arange(-110, 111)
q2 = q1[:, None]**2 + q1[None, :]**2
sum_b = np.sum(np.exp(-(split_full + HB2 * q2 / M_b) / (KB * 300)))
sum_d = np.sum(np.exp(-HB2 * q2 / M_d / (KB * 300)))
assert abs(sum_b / (sum_b + sum_d) - bright_fraction(300)) < 1e-5

np_b, np_d = exciton(mu_b, VM, True), exciton(mu_d, VM, True)
split_np = delta_c + np_d[0] - np_b[0] + w_contact * np_b[1]
assert abs(split_np - split_sum) < split_sum / 4
VS = v_matrix(1.0)
sus_b, sus_d = exciton(mu_b, VS), exciton(mu_d, VS)
split_sus = delta_c + sus_d[0] - sus_b[0] + w_contact * sus_b[1]

print("Site model (illustrative, not a WSe2 calculation)")
print(f"spin-orbit strength {xi_w:.2f} eV; odd levels {odd_low:.1f}, {odd_high:.1f} eV")
print(f"like minus opposite spin energy, d-1 lower: {1e3*order_a:.1f} meV")
print(f"same, odd levels exchanged: {1e3*order_b:.1f} meV")
print(f"bright in-plane dipole: {bright_dip[0]:.4f} (relative units)")
print(f"dark in-plane dipole: {dark_dip[0]:.1e} (relative units)")
print(f"dark z dipole at K, K': {dark_dip[1]:.4f}, {dark_kprime[1]:.4f} (relative)")
print(f"dark in-plane dipole, vertical field: {vertical[0]:.1e} (relative)")
print(f"dark in-plane dipole, in-plane magnetic: {magnetic[0]:.1e} (relative)")
print("Example inputs (rough, rounded)")
print(f"masses hole, like, opposite: {m_hole:.2f}, {m_like:.2f}, {m_opp:.2f} m_e")
print(f"screening length r0: {r0:.1f} nm; surroundings kappa: {kappa:.1f}")
print(f"conduction splitting delta_c: {1e3*delta_c:.1f} meV")
print(f"valence splitting: {delta_v:.2f} eV; gap: {gap:.1f} eV")
print(f"contact exchange W: {w_contact:.3f} eV nm^2; lattice: {a_lat:.2f} nm")
print("Exciton results")
print(f"reduced masses bright, dark: {mu_b:.4f}, {mu_d:.4f} m_e")
print(f"binding without exchange, bright: {1e3*B_b:.2f} meV")
print(f"binding, dark: {1e3*B_d:.2f} meV")
print(f"binding difference: {1e3*(B_d-B_b):.2f} meV")
print(f"kinetic energy bright, dark: {1e3*kin_b:.1f}, {1e3*kin_d:.1f} meV")
print(f"rms radius bright, dark: {rms_b:.2f}, {rms_d:.2f} nm")
print(f"bright contact density: {dens_b:.4f} nm^-2")
print(f"first-order exchange X: {1e3*X:.2f} meV")
print(f"splitting from sum: {1e3*split_sum:.2f} meV")
print(f"splitting from coupled Hamiltonian: {1e3*split_full:.2f} meV")
print(f"first-order threshold delta_c: {1e3*threshold:.2f} meV")
print(f"splitting at delta_c {1e3*reversed_dc:.0f} meV: {1e3*split_reversed:.2f} meV")
for temp in (77, 150, 300):
    print(f"bright fraction at {temp} K: {bright_fraction(temp):.3e}; "
          f"kT = {1e3*KB*temp:.2f} meV")
print(f"electron spin-flip coupling at {field:.0f} T: {1e3*MUB*field:.3f} meV")
print(f"bright admixture at {field:.0f} T: {admix_full:.3e}")
print("Neglected effects and surroundings")
print(f"higher exchange, A-B mixing, cutoff: {1e3*(split_full-split_sum):.2f} meV")
print(f"nonparabolic change of splitting (basis-limited): {1e3*(split_np-split_sum):.2f} meV")
print(f"300 K fraction with indirect pairs: {bright_fraction(300, True):.3e}")
print(f"suspended binding bright, dark: {1e3*sus_b[0]:.1f}, {1e3*sus_d[0]:.1f} meV")
print(f"suspended splitting: {1e3*split_sus:.2f} meV")
print("every check passed")
```

Printed output:

```
Site model (illustrative, not a WSe2 calculation)
spin-orbit strength 0.23 eV; odd levels 3.4, 5.0 eV
like minus opposite spin energy, d-1 lower: 28.8 meV
same, odd levels exchanged: -28.8 meV
bright in-plane dipole: 0.0427 (relative units)
dark in-plane dipole: 2.8e-17 (relative units)
dark z dipole at K, K': 0.0143, 0.0143 (relative)
dark in-plane dipole, vertical field: 3.4e-17 (relative)
dark in-plane dipole, in-plane magnetic: 2.7e-03 (relative)
Example inputs (rough, rounded)
masses hole, like, opposite: 0.36, 0.29, 0.40 m_e
screening length r0: 4.5 nm; surroundings kappa: 4.5
conduction splitting delta_c: 15.0 meV
valence splitting: 0.45 eV; gap: 1.9 eV
contact exchange W: 0.030 eV nm^2; lattice: 0.33 nm
Exciton results
reduced masses bright, dark: 0.1606, 0.1895 m_e
binding without exchange, bright: 144.36 meV
binding, dark: 157.13 meV
binding difference: 12.77 meV
kinetic energy bright, dark: 75.3, 79.2 meV
rms radius bright, dark: 1.95, 1.74 nm
bright contact density: 0.1514 nm^-2
first-order exchange X: 4.54 meV
splitting from sum: 32.31 meV
splitting from coupled Hamiltonian: 31.77 meV
first-order threshold delta_c: -17.31 meV
splitting at delta_c -40 meV: -23.22 meV
bright fraction at 77 K: 7.069e-03; kT = 6.64 meV
bright fraction at 150 K: 6.821e-02; kT = 12.93 meV
bright fraction at 300 K: 2.001e-01; kT = 25.85 meV
electron spin-flip coupling at 10 T: 0.579 meV
bright admixture at 10 T: 3.278e-04
Neglected effects and surroundings
higher exchange, A-B mixing, cutoff: -0.54 meV
nonparabolic change of splitting (basis-limited): 1.98 meV
300 K fraction with indirect pairs: 1.001e-01
suspended binding bright, dark: 463.6, 485.3 meV
suspended splitting: 44.04 meV
every check passed
```
